# Gate-oxide area and breakdown lifetime: weakest-link scaling with Weibull slope 2

## The problem

A test capacitor with a thin thermal SiO$_2$ gate oxide has area $A_0=100\ \mu\text{m}^2$. Under a constant field of 10 MV/cm at 398 K, the fraction of such capacitors that have broken down by time $t$ follows the Weibull law

$$F_0(t)=1-\exp\!\left[-\left(\frac{t}{\eta_0}\right)^{\beta}\right],\qquad \beta=2,\quad \eta_0=2\times10^4\ \text{s}.$$

Here $\beta$ is the Weibull slope and $\eta_0$ is the characteristic life. At $t=\eta_0$ the exponent is $-1$, so a fraction $1-e^{-1}$, or 63.2 %, has failed.

A chip made with the same oxide has a total gate area $A=10^6\ \mu\text{m}^2$ (1 mm$^2$) and is stressed at the same field and temperature. It counts as failed at its first breakdown. The oxide is 4.0 nm thick. All parameters are round values chosen for illustration.

## Part (a): from one patch to many

**Question.** Regard the chip oxide as $k=A/A_0$ patches, each equivalent to one test capacitor. Express the failed fraction of chips, $F(t)$, in terms of $F_0(t)$. State the assumptions, and give one case in which the result fails.

**Answer.** The chip has survived to time $t$ if every patch has survived to time $t$. One patch survives with probability $1-F_0(t)$. If the patches fail independently, the probability that all survive is the product of the separate probabilities. If they are also statistically identical, the $k$ factors are equal, and

$$1-F(t)=\left[1-F_0(t)\right]^k .$$

This is the weakest-link rule. "Identical" refers to the probability law: the patches have different individual lifetimes, drawn from the same distribution. When field, temperature and oxide quality are the same everywhere, all patches share one law.

Independence matters as much. Suppose that all patches on a chip shared one random lifetime, though chips differed from each other. The first patch would then fail at the same moment as the last, and $F=F_0$ whatever the area. Area shortens life because each added patch is a fresh chance of an early failure.

## Part (b): the characteristic life

**Question.** Find the characteristic life $\eta$ of the large oxide for general $k$ and $\beta$. Hence show that a ten-thousandfold increase in area at slope 2 shortens the characteristic life one-hundredfold.

**Answer.** From the Weibull law, the survival probability of one patch is

$$1-F_0(t)=\exp\!\left[-\left(\frac{t}{\eta_0}\right)^{\beta}\right].$$

Raising an exponential to the power $k$ multiplies its exponent by $k$, so

$$1-F(t)=\exp\!\left[-k\left(\frac{t}{\eta_0}\right)^{\beta}\right].$$

The characteristic life is the time at which this exponent equals $-1$:

$$k\left(\frac{\eta}{\eta_0}\right)^{\beta}=1 .$$

Dividing by $k$ and taking the positive root of order $\beta$ gives

$$\frac{\eta}{\eta_0}=k^{-1/\beta},\qquad\text{so}\qquad \frac{\eta_0}{\eta}=k^{1/\beta}=\left(\frac{A}{A_0}\right)^{1/\beta}.$$

For $k=10^4$ and $\beta=2$,

$$\frac{\eta_0}{\eta}=(10^4)^{1/2}=100 .$$

The chip's characteristic life is therefore $2\times10^4\ \text{s}/100=200$ s.

## Part (c): the rest of the distribution

**Question.** Does the factor apply to other percentiles as well? Does the slope change with area? Find the time at which 0.01 % of the chips have failed.

**Answer.** The definition of $\eta$ gives $k/\eta_0^\beta=1/\eta^\beta$. Substituting this into the survival probability of part (b),

$$F(t)=1-\exp\!\left[-\left(\frac{t}{\eta}\right)^{\beta}\right].$$

The law is again Weibull, with the same $\beta$. To find the time $t_q$ by which a fraction $q$ has failed, set $F(t_q)=q$, take the logarithm of $1-q$, and solve:

$$\left(\frac{t_q}{\eta}\right)^\beta=-\ln(1-q),\qquad t_q=\eta\left[-\ln(1-q)\right]^{1/\beta}.$$

The bracket does not depend on area, so within this model every percentile shifts by the same factor as $\eta$. For $q=10^{-4}$, $-\ln(1-q)\approx10^{-4}$, and

$$t_q\approx 200\ \text{s}\times(10^{-4})^{1/2}=2.0\ \text{s}.$$

A simulation tests the rule without using the formula for $\eta$. For each of 2000 chips, $10^4$ patch lifetimes were drawn from the Weibull law with slope 2 and the shortest was kept. The capacitor-to-chip ratio came out as 99.0 for the characteristic lives, 98.6 for the medians and 98.4 for the 10 % points. A Weibull fit to the chip lifetimes gave a slope of 1.986. These results agree with 100 and 2 within the scatter expected from 2000 chips.

## Part (d): why a square root?

**Question.** What fraction of the test capacitors has failed after 200 s? Use this to explain physically why $10^4$ times the area does not shorten the life by a factor of $10^4$.

**Answer.** With $t/\eta_0=200/20000=10^{-2}$,

$$F_0=1-\exp\!\left[-(10^{-2})^2\right]\approx1.0\times10^{-4}.$$

A chip has $10^4$ patches, so the average number of patches that would have failed by then is $10^4\times10^{-4}\approx1$. The chance that none has failed is $(1-10^{-4})^{10^4}\approx0.368$, which is $e^{-1}$ to the digits shown. This is the survival probability that defines the characteristic life.

The survival exponent of part (b) has magnitude $k(t/\eta_0)^2$. While only a small fraction of the patches has failed, this is also the expected number of failed patches. It is proportional to area and grows as $t^2$. To keep it at one when the area rises by $10^4$, $t^2$ must fall by $10^4$, and $t$ by 100. A time 100 times shorter lowers each patch's share of the exponent by $10^4$, which balances the increase in the number of patches.

The calculation also shows what is being assumed about the data. The chip's characteristic life depends on the capacitor distribution near a failed fraction of $10^{-4}$. A sample of 100 capacitors would be expected to show 0.01 failures by that time, so it could not verify this part of the curve directly. With such a sample the slope must be extrapolated into the early tail. The factor of 100 between the characteristic lives holds if the slope is 2 all the way from a failed fraction of 63.2 % down to $10^{-4}$. The 2.0 s found in part (c) asks for more: at that time only a fraction $(2/20000)^2=10^{-8}$ of the capacitors has failed, so the law must hold down to there.

## Part (e): other slopes

**Question.** Discuss the limits $\beta=1$ and $\beta\to\infty$. Then find the chip's characteristic life if the true slope is 1.8 or 2.2, with $\eta_0$ held fixed.

**Answer.** For $\beta=1$ the reduction factor is $k$ itself, here $10^4$. The failure rate of a surviving patch is then constant in time, so moving to earlier times does not make the patch safer per unit time. For $\beta\to\infty$, $k^{1/\beta}\to1$: all patches fail at nearly the same time, and extra patches supply no unusually early failure.

For the two intermediate slopes,

$$\beta=1.8:\quad (10^4)^{1/1.8}=166.8,\qquad \eta=\frac{2\times10^4\ \text{s}}{166.8}=120\ \text{s},$$

$$\beta=2.2:\quad (10^4)^{1/2.2}=65.8,\qquad \eta=\frac{2\times10^4\ \text{s}}{65.8}=304\ \text{s}.$$

Relative to 200 s, these are changes of $-40$ % and $+52$ %. The sensitivity follows from $\ln(\eta_0/\eta)=(\ln k)/\beta$. Differentiating,

$$\frac{d\ln(\eta_0/\eta)}{d\beta}=-\frac{\ln k}{\beta^2}.$$

The large logarithm $\ln 10^4\approx9.2$ amplifies an error in the slope. Simulations like that in part (c) gave ratios of 169.5 and 67.1 for these slopes, again consistent with the formula within sampling scatter.

## Part (f): a microscopic model with slope 2

**Question.** Divide the oxide into columns of cross-section 1 nm$^2$, each containing four cells. A column breaks down when all four cells hold a defect. Cells fill independently, with probability

$$p(t)=1-\exp\!\left[-\sqrt{t/\tau}\right].$$

Show that a large oxide has slope 2 at early times, and estimate the correction to the hundredfold ratio.

**Answer.** At early times $p\approx(t/\tau)^{1/2}$. The four cells are independent, so a column has failed with probability

$$p^4\approx\left(\frac{t}{\tau}\right)^{4/2}=\left(\frac{t}{\tau}\right)^2 .$$

For $N$ columns the survival probability is $(1-p^4)^N\approx\exp(-Np^4)$ when $p^4\ll1$. This becomes $\exp[-N(t/\tau)^2]$, a Weibull law with slope 2. In this model the early-time slope is the number of cells in a column multiplied by the exponent with which cells fill at early times.

At the characteristic life $Np^4\approx1$, so $p\approx N^{-1/4}$. The capacitor has $N=10^8$ columns, giving $p=10^{-2}$; the chip has $N=10^{12}$, giving $p=10^{-3}$. Inverting the filling law,

$$\frac{t}{\tau}=\left[-\ln(1-p)\right]^2\approx\left(p+\frac{p^2}{2}\right)^2\approx p^2(1+p).$$

The ratio of characteristic lives is therefore

$$\frac{(10^{-2})^2(1+0.010)}{(10^{-3})^2(1+0.001)}\approx100\times1.009=100.9 .$$

Solving the column model numerically, without these expansions, gives 100.91. The excess of 0.9 % arises because cell filling has already slowed slightly below the square-root law when the capacitor reaches its characteristic life.

## Part (g): unequal thickness at fixed voltage

**Question.** Patch thicknesses on the chip now vary independently, with a normal distribution of mean $d=4.0$ nm and standard deviation $\sigma=0.02$ nm. The oxide voltage is fixed at 4.0 V. Local characteristic life varies with field as $\exp(-\gamma E)$, with $\gamma=4.0$ cm/MV. Find the change in the chip's characteristic life, treating the change in field as proportional to the change in thickness.

**Answer.** At fixed voltage $E=V/d$, so a small thickness change $\delta d$ changes the field by $\delta E=-E\,\delta d/d$. A thin patch has a higher field and a shorter life. Writing the local life as $\eta_i=\eta_0e^{u_i}$,

$$u_i=-\gamma\,\delta E_i=\gamma E\,\frac{\delta d_i}{d}.$$

Thus $u$ is normal with mean zero and standard deviation

$$s=\frac{\gamma E\sigma}{d}=\frac{4.0\times10\times0.02}{4.0}=0.20 .$$

The survival probabilities still multiply, so their exponents add. With many patches the sum can be replaced by $k$ times the mean:

$$\sum_i\left(\frac{t}{\eta_i}\right)^\beta\approx k\left(\frac{t}{\eta_0}\right)^\beta\left\langle e^{-\beta u}\right\rangle .$$

To average over the normal distribution, complete the square in the exponent:

$$-\beta u-\frac{u^2}{2s^2}=-\frac{(u+\beta s^2)^2}{2s^2}+\frac{\beta^2s^2}{2}.$$

The shifted Gaussian integrates to the same area as the original one, leaving $\langle e^{-\beta u}\rangle=e^{\beta^2s^2/2}$. Setting the summed exponent equal to one and taking the root of order $\beta$,

$$\eta=\eta_0k^{-1/\beta}e^{-\beta s^2/2}.$$

For $\beta=2$ the extra factor is $e^{-0.04}=0.961$, so the chip's characteristic life falls from 200 s to about 192 s. A patch thinner than the mean adds more to the summed exponent than a patch thicker by the same amount takes away. A draw of $10^4$ thicknesses, using the full field $V/d_i$ for each, gave a factor of 0.959; the exact average over the normal distribution with the full field is 0.960. The slope was held at 2 for every patch. If it were instead proportional to the local thickness, the factor would be about 0.951.

If $\eta_0$ denotes the life at the mean thickness, the ratio between this capacitor life and the chip life is $100/0.961\approx104$. The factor of 100 is lost even though the nominal field is unchanged. The weakest-link rule of part (a) still holds, because patches with independently drawn thicknesses share one probability law, but that averaged law is no longer a Weibull law of slope 2. The result relies on independent variation from patch to patch. If all patches on a chip shared one thickness that varied from chip to chip, the 63.2 % life would stay close to 200 s and the distribution would broaden instead, with an apparent slope near 1.94.

## Part (h): leakage, heating and extrinsic defects

**Question.** The leakage density is 5.0 mA/cm$^2$. Suppose that the chip is fed through 100 ohm from a supply at 4.0 V and has a thermal resistance of 50 K/W. Its life varies with temperature as $\exp(E_a/k_BT)$, with $E_a=0.8$ eV. Estimate the effects of the voltage drop and of self-heating. Then consider extrinsic defects, scattered at random with density 1.0 per cm$^2$, that cause immediate failure.

**Answer.** The chip area is 0.01 cm$^2$, so the current is $5.0\ \text{mA/cm}^2\times0.01\ \text{cm}^2=50\ \mu\text{A}$. The resistor drops $50\ \mu\text{A}\times100\ \Omega=5.0$ mV. Across 4.0 nm this lowers the field by 0.0125 MV/cm and multiplies the life by

$$e^{\gamma\times0.0125\ \text{MV/cm}}=e^{0.05}\approx1.051 .$$

This estimate takes the supply voltage, less the resistor drop, to fall across the oxide, and it holds the current fixed; a tunnelling current that falls with the field lowers the factor slightly, to about 1.050. The 5 % gain comes from breaking the condition of equal field; it is not a benefit of the larger area at the same oxide field.

The dissipated power is about $50\ \mu\text{A}\times4.0\ \text{V}=0.20$ mW, which heats the oxide by 0.010 K. For a small temperature rise $\Delta T$, differentiating $\ln\eta=E_a/k_BT+\text{constant}$ gives a relative life change of $-E_a\Delta T/(k_BT^2)$, here $-0.06$ %.

For randomly scattered defects, the chance of finding none in area $A$ is $e^{-DA}$. On the chip $DA=0.01$, so 0.995 % of chips contain at least one; for capacitors the figure is 0.00010 %. The total survival probability of chips is now $e^{-0.01}e^{-(t/\eta)^2}$. It reaches $e^{-1}$ when $(t/\eta)^2=0.99$, which shortens the 63.2 % life by about 0.5 %. The early tail changes far more. Almost 1 % of chips fail at once, so the 0.01 % failure time of 2.0 s from part (c) no longer applies.

## Reading the result for a real oxide

The slope of 2 is a round value chosen for this example, not a measured property of a 4 nm oxide. The slope generally rises with thickness, as it does with the number of cells per column in part (f). A slope above 2 would make the area factor smaller than 100, so the slope must be measured for the oxide concerned. The 10 MV/cm field is an accelerated stress, well above normal operating fields, so 200 s is not a service life. Of the effects estimated here, an error in the slope changes the chip's characteristic life most: an error of 0.2 moves it to 120 s or 304 s. The assumed thickness variation and series resistance each move it by about 5 % or less. Real oxides can also contain extrinsic defects, which matter most when the specification concerns the first small fraction of failures. The exponential field law is itself a model, used here for small field changes around the stress condition. The thickness effect of part (g) depends on it: a life inversely proportional to a Fowler–Nordheim tunnelling current would give a factor near 0.98 instead of 0.96. Counting the chip as failed at its first breakdown is also a convention, since a circuit with thin oxide may keep working after a first soft breakdown.

## Numbers as computed

```
INPUTS (round, rough typical values)
Weibull slope: 2.0
capacitor area: 100 um2
chip gate area: 1000000 um2
area ratio: 10000
capacitor characteristic life: 20000 s
oxide thickness: 4.0 nm
field: 10.0 MV/cm; oxide voltage: 4.0 V
temperature: 398 K
RESULT
lifetime reduction factor: 100.0
chip characteristic life: 200.0 s
capacitors failed at that time: 9.9995e-05
expected failed patches per chip: 0.99995
chance of no failed patch: 0.3679
time to 0.01 % failed chips: 2.000 s
RANDOM LIFETIMES (2000 chips per slope)
slope 1.8: simulated ratio 169.5, formula 166.8
slope 2.0: simulated ratio 99.0, formula 100.0
slope 2.2: simulated ratio 67.1, formula 65.8
slope 2, ratio of medians: 98.6
slope 2, ratio of 10 % points: 98.4
slope fitted to chip lifetimes: 1.986
NEGLECTED EFFECTS
chip life if slope is 1.8: 120 s
chip life if slope is 2.2: 304 s
four-cell column model, life ratio: 100.91
field acceleration: 4.0 cm/MV
thickness standard deviation: 0.02 nm
spread of log life: 0.200
chip life multiplier, formula: 0.9608
chip life multiplier, drawn thicknesses: 0.9589
capacitor-population life multiplier: 1.0014
apparent capacitor-to-chip ratio: 104.2
leakage density: 5.0 mA/cm2
chip leakage current: 50.0 uA
series resistance: 100 ohm
voltage drop: 5.00 mV
field loss: 0.0125 MV/cm
chip life change from drop: +5.13 %
thermal resistance: 50 K/W
activation energy: 0.8 eV
self-heating: 0.0100 K
chip life change from heating: -0.059 %
extrinsic defect density: 1.0 per cm2
chips with an extrinsic defect: 0.995 %
capacitors with one: 0.00010 %
```
